# Stripe domains in ultrathin unscreened ferroelectric films: where Kittel's law fails: a program that tests the result

```python
# Result under test: a film with stripe domains of fixed polarisation +-P and fixed
# wall energy has one equilibrium stripe width w at each thickness d. It follows
# Kittel's square-root law when thick, has a smallest value, and grows as
# w = (pi chi d/2) exp(-1/2 + Lam + d0/d) when the film is very thin.
# Symbols: eo = permittivity outside; ex, ez = in-plane and normal permittivity of
# the film; g = sqrt(ex ez); chi = sqrt(ex/ez); u = d/w; ell = eps0 sigma/P^2;
# phi = eps0 F_el/(P^2 d), the reduced stray energy; D = -d(phi)/du.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import zeta

eps0, qe, kB = const.epsilon_0, const.e, const.k
pi = np.pi
Z3 = zeta(3)


def harmonics(u, eps):
    eo, ex, ez = eps
    g, chi = np.sqrt(ex * ez), np.sqrt(ex / ez)
    delta = pi * chi * u / 2
    n = np.arange(1, int(20 / delta) + 4, 2, dtype=float)
    E = np.exp(-2 * n * delta)
    return n, E, g, chi, (g + eo) + (g - eo) * E


def phi(u, eps):
    n, E, g, chi, den = harmonics(u, eps)
    top = g + eps[0]
    total = 7 * Z3 / 8 / top - np.sum(2 * g * E / (top * den) / n**3)
    return 8 / pi**3 / u * total


def slope(u, eps):
    n, E, g, chi, den = harmonics(u, eps)
    change = np.sum(4 * g * E / den**2 / n**2) * pi * chi / 2
    return phi(u, eps) / u - 8 / pi**3 / u * change


def energy(w, d, P, sigma, eps):
    return sigma * d / w + P**2 * d / eps0 * phi(d / w, eps)


def best_width(d, P, sigma, eps):
    """Global search on a logarithmic grid, then local refinement."""
    grid = np.linspace(np.log(0.02), np.log(3e4), 90)
    cost = lambda y: energy(d * np.exp(y), d, P, sigma, eps) * eps0 / (P**2 * d)
    values = [cost(y) for y in grid]
    i = int(np.argmin(values))
    assert 0 < i < len(grid) - 1
    res = minimize_scalar(cost, bounds=(grid[i - 1], grid[i + 1]),
                          method="bounded", options={"xatol": 1e-9})
    return d * np.exp(res.x)


def thin_constant(eps):
    eo, ex, ez = eps
    g = np.sqrt(ex * ez)
    b = (g - eo) / (g + eo)
    m = np.arange(1, 3000, dtype=float)
    series = np.sum((-b)**(m - 1) * m**2 * np.log(m))
    return series * (1 + b)**3 / (1 - b)


def thin_length(P, sigma, eps):
    return pi * eps0 * eps[2]**2 * sigma / (eps[0] * P**2)


def thin_width(d, P, sigma, eps):
    chi = np.sqrt(eps[1] / eps[2])
    power = -0.5 + thin_constant(eps) + thin_length(P, sigma, eps) / d
    return pi * chi * d / 2 * np.exp(power)


def poisson_phi(w, nx, nz, eps):
    """Finite differences for d = 1: half a period, upper half of the film."""
    eo, ex, ez = eps
    hx, hz = w / nx, 0.5 / nz
    rows = nz + int(round(3 * w / hz))
    j = np.arange(1, rows)
    e_row = np.where(j < nz, ex, eo).astype(float)
    e_row[nz - 1] = (ex + eo) / 2
    link = np.where(np.arange(rows) < nz, ez, eo).astype(float)
    Tz = diags([-link[1:-1], link[:-1] + link[1:], -link[1:-1]], [-1, 0, 1])
    one = np.ones(nx - 1)
    Tx = diags([-one[1:], 2 * one, -one[1:]], [-1, 0, 1])
    A = kron(diags(e_row) * (hz / hx), Tx) + kron(Tz * (hx / hz), identity(nx - 1))
    charge = np.zeros((rows - 1, nx - 1))
    charge[nz - 1] = hx
    pot = spsolve(A.tocsc(), charge.ravel()).reshape(charge.shape)
    return np.sum(pot[nz - 1]) * hx / w


# Stray energy from the field equation itself
test_eps = (2.0, 6.0, 3.0)
fd_errors = []
for w_t, nx, nz in ((1.0, 64, 32), (6.0, 96, 8)):
    fd_errors.append(poisson_phi(w_t, nx, nz, test_eps) / phi(1 / w_t, test_eps) - 1)
assert max(abs(e) for e in fd_errors) < 0.01   # grid error at the wall edges

# Positive-weight integral that proves convexity in 1/w
eo, ex, ez = test_eps
g_t, c_t, w_t = np.sqrt(ex * ez), np.sqrt(ex / ez) / 2, 1.7
step = pi / 300
theta = (np.arange(300 * 3000) + 0.5) * step
rho = eo * np.sin(theta)**2 / (eo**2 * np.sin(theta)**2 + g_t**2 * np.cos(theta)**2)
s = theta / c_t
y = s * w_t / 2
integral = np.sum(rho / s**2 * (1 - np.tanh(y) / y)) * step / c_t
integral += np.mean(rho[:300]) / (3000 * pi / c_t)
spectral_error = 2 / pi * integral / phi(1 / w_t, test_eps) - 1
assert abs(spectral_error) < 1e-5

# Convexity and a single turning point, for several permittivity sets
u_scan = np.geomspace(0.003, 6, 300)
film = (1.0, 10.0, 10.0)
sets = (film, (1.0, 1.0, 1.0), (4.0, 3.0, 2.0))
for e in sets:
    D_scan = np.array([slope(u, e) for u in u_scan])
    assert np.all(np.diff(D_scan) < 0)
    signs = np.sign(np.diff(u_scan * D_scan))
    assert signs[0] > 0 and signs[-1] < 0 and np.sum(signs[1:] != signs[:-1]) == 1

# Example inputs (SI)
P, sigma, T = 0.06, 0.030, 300.0
g, chi = np.sqrt(film[1] * film[2]), np.sqrt(film[1] / film[2])
ell = eps0 * sigma / P**2
d0 = thin_length(P, sigma, film)
Lam = thin_constant(film)

# Thin-film law and energy gain against direct minimisation
thin_errors = []
for e in sets:
    chi_e = np.sqrt(e[1] / e[2])
    d_t = thin_length(P, sigma, e) / (np.log(200 / (pi * chi_e)) + 0.5 - thin_constant(e))
    w_min = best_width(d_t, P, sigma, e)
    thin_errors.append(w_min / thin_width(d_t, P, sigma, e) - 1)
    gain = P**2 * d_t / (2 * eps0 * e[2]) - energy(w_min, d_t, P, sigma, e)
    law = e[0] * P**2 * d_t**2 / (pi * eps0 * e[2]**2 * w_min)
    assert abs(thin_errors[-1]) < 0.01 and abs(gain / law - 1) < 0.01

# Threshold when the outside permittivity is negligible
slope_limit = 7 * Z3 * g / (pi**3 * film[2]**2)
assert abs(slope(0.1, (0.0, 10.0, 10.0)) / slope_limit - 1) < 1e-6
d_c = ell / slope_limit

# Depth of a quartic double well in terms of its curvature at the minimum
a, b, p = sp.symbols("a b p", positive=True)
well = -a * p**2 / 2 + b * p**4 / 4
p0 = sp.sqrt(a / b)
assert sp.simplify(-well.subs(p, p0) - p0**2 * sp.diff(well, p, 2).subs(p, p0) / 8) == 0

# Turning point from the parametric curve, checked by direct minimisation
turn = minimize_scalar(lambda q: -np.exp(q) * slope(np.exp(q), film),
                       bounds=(np.log(0.05), np.log(5)), method="bounded",
                       options={"xatol": 1e-9})
u_star = np.exp(turn.x)
d_star = ell / slope(u_star, film)
w_star = d_star / u_star
assert abs(best_width(d_star, P, sigma, film) / w_star - 1) < 1e-5
for factor in (0.9, 1.1):
    assert best_width(factor * d_star, P, sigma, film) > w_star

nm = 1e-9
print(f"polarisation P = {P*100:.1f} uC/cm2; wall energy = {sigma*1e3:.1f} mJ/m2")
print(f"permittivities: outside {film[0]:.0f}, in-plane {film[1]:.0f}, normal {film[2]:.0f}")
print(f"length ell = {ell/nm:.5f} nm; thin-film length d0 = {d0/nm:.3f} nm")
print(f"thin-film constant Lam = {Lam:.4f}")
print(f"threshold d_c for negligible outside permittivity = {d_c/nm:.3f} nm")
print("d (nm) | w minimised (nm) | w Kittel (nm) | w thin law (nm) | dlnw/dlnd | F/F_single")
results = {}
for d_nm in (100, 30, 10, 5, 4, 3, 2.5, 2, 1.5):
    d = d_nm * nm
    w = best_width(d, P, sigma, film)
    assert abs(slope(d / w, film) * d / ell - 1) < 1e-4
    up, down = (best_width(d * f, P, sigma, film) for f in (1.005, 0.995))
    exponent = np.log(up / down) / np.log(1.005 / 0.995)
    kittel = np.sqrt(pi**3 * (film[0] + g) * ell * d / (7 * Z3))
    single = P**2 * d / (2 * eps0 * film[2])
    F = energy(w, d, P, sigma, film)
    results[d_nm] = (w, kittel, exponent, single - F)
    print(f"{d_nm:6.1f} | {w/nm:11.4f} | {kittel/nm:8.4f} | "
          f"{thin_width(d, P, sigma, film)/nm:12.5g} | {exponent:8.4f} | {F/single:.6f}")
assert abs(results[100][0] / results[100][1] - 1) < 1e-4
assert abs(results[100][2] - 0.5) < 1e-3
assert abs(results[1.5][2] / (1 - d0 / (1.5 * nm)) - 1) < 0.01
assert results[1.5][0] > results[2][0] > results[2.5][0] > w_star

print(f"turning point: d = {d_star/nm:.4f} nm, smallest w = {w_star/nm:.4f} nm")
print(f"turning point in units of ell: d = {d_star/ell:.3f}, w = {w_star/ell:.3f}")
print(f"d/w at turning point = {u_star:.4f}")
w2, gain2 = results[2][0], results[2][3]
print(f"energy gain over one domain at d = 2 nm: {gain2*1e3:.5f} mJ/m2")
print(f"same gain per square of side w: {gain2*w2**2/qe:.3f} eV")

# Sizes of neglected effects, with rough material scales as inputs
breakdown, gap_eV, wall_nm = 5.0, 6.0, 0.5
E_single = P / (eps0 * film[2])
E_mean = 2 * P / eps0 * phi(u_star, film)
F_density = energy(w_star, d_star, P, sigma, film) / d_star
depth = P**2 / (8 * eps0 * (film[2] - 1))
induced = eps0 * (film[2] - 1) * E_mean / P
patch = sigma * wall_nm * nm * d_star / qe
print(f"rough inputs: breakdown {breakdown:.0f} MV/cm, gap {gap_eV:.0f} eV, wall {wall_nm:.1f} nm")
print(f"single-domain depolarising field = {E_single*1e-8:.3f} MV/cm")
print(f"mean depolarising field at turning point = {E_mean*1e-8:.3f} MV/cm")
print(f"mean field / rough breakdown field = {E_mean*1e-8/breakdown:.3f}")
print(f"mean voltage across film at turning point = {E_mean*d_star:.3f} V")
print(f"that voltage times e / rough gap = {E_mean*d_star/gap_eV:.3f}")
print(f"induced opposing polarisation / P at turning point = {induced:.3f}")
print(f"stripe energy density at turning point = {F_density*1e-6:.3f} MJ/m3")
print(f"soft-mode double-well depth = {depth*1e-6:.3f} MJ/m3")
print(f"stripe energy density / soft-mode depth = {F_density/depth:.3f}")
print(f"rough wall thickness / smallest w = {wall_nm*nm/w_star:.3f}")
print(f"charge that would screen P = {P/qe*1e-18:.3f} e/nm2")
print(f"wall energy of a strip {wall_nm:.1f} nm long through the film = {patch:.4f} eV")
print(f"thermal energy at {T:.0f} K = {kB*T/qe:.4f} eV")
print(f"check, Poisson grid / series - 1: {fd_errors[0]:.2e}, {fd_errors[1]:.2e}")
print(f"check, positive-weight integral / series - 1: {spectral_error:.1e}")
print("check, minimised w / thin law - 1 at w/d near 100: "
      + ", ".join(f"{e:.1e}" for e in thin_errors))
print("success")
```

Running it gives:

```
polarisation P = 6.0 uC/cm2; wall energy = 30.0 mJ/m2
permittivities: outside 1, in-plane 10, normal 10
length ell = 0.07378 nm; thin-film length d0 = 23.180 nm
thin-film constant Lam = -8.3247
threshold d_c for negligible outside permittivity = 2.719 nm
d (nm) | w minimised (nm) | w Kittel (nm) | w thin law (nm) | dlnw/dlnd | F/F_single
 100.0 |     17.2939 |  17.2939 |     0.029126 |   0.5000 | 0.170661
  30.0 |      9.4766 |   9.4723 |     0.015007 |   0.4979 | 0.311570
  10.0 |      5.5847 |   5.4688 |     0.023459 |   0.4434 | 0.538084
   5.0 |      4.3393 |   3.8670 |      0.11912 |   0.2305 | 0.748889
   4.0 |      4.2067 |   3.4588 |      0.30369 |   0.0214 | 0.826262
   3.0 |      4.6016 |   2.9954 |       1.5718 |  -0.8996 | 0.924791
   2.5 |      7.1148 |   2.7344 |       6.1427 |  -5.3830 | 0.975255
   2.0 |     49.9710 |   2.4457 |       49.906 | -10.5602 | 0.997450
   1.5 |   1782.6853 |   2.1181 |       1782.6 | -14.4507 | 0.999946
turning point: d = 3.9396 nm, smallest w = 4.2060 nm
turning point in units of ell: d = 53.393, w = 57.003
d/w at turning point = 0.9367
energy gain over one domain at d = 2 nm: 0.10369 mJ/m2
same gain per square of side w: 1.616 eV
rough inputs: breakdown 5 MV/cm, gap 6 eV, wall 0.5 nm
single-domain depolarising field = 6.776 MV/cm
mean depolarising field at turning point = 3.258 MV/cm
mean field / rough breakdown field = 0.652
mean voltage across film at turning point = 1.283 V
that voltage times e / rough gap = 0.214
induced opposing polarisation / P at turning point = 0.433
stripe energy density at turning point = 16.906 MJ/m3
soft-mode double-well depth = 5.647 MJ/m3
stripe energy density / soft-mode depth = 2.994
rough wall thickness / smallest w = 0.119
charge that would screen P = 0.374 e/nm2
wall energy of a strip 0.5 nm long through the film = 0.3688 eV
thermal energy at 300 K = 0.0259 eV
check, Poisson grid / series - 1: -1.93e-03, -1.65e-03
check, positive-weight integral / series - 1: 5.0e-09
check, minimised w / thin law - 1 at w/d near 100: 7.9e-05, -4.1e-05, -3.7e-04
success
```
